\section*{Gauss-Legendre Path Lengths for Velocity-Proportional Stopping}

\section{What scaling fixes}

An ion enters a solid with kinetic energy $E_0$ and loses energy along its track at the rate
\begin{equation}
\frac{dE}{ds}=-S(E),\qquad S(E)=k\sqrt E .
\end{equation}
Since $\sqrt E$ is proportional to speed, this is velocity-proportional stopping. With energy in eV and length in nm, $k$ has the unit $\mathrm{eV^{1/2}/nm}$. The only length that can be formed from $E_0$ and $k$ is $\sqrt{E_0}/k$, so the path length must be
\begin{equation}
R=C\,\frac{\sqrt{E_0}}{k}
\end{equation}
with a pure number $C$. A quadrature rule whose nodes are fixed fractions of $E_0$ obeys the same scaling, with its own number $C_n$. Its relative error therefore depends on the number of nodes $n$, but not on the ion, the solid or the energy.

To find $C$, solve the rate equation for $ds$ and add up the path from $E_0$ down to rest:
\begin{equation}
R=\int_0^{E_0}\frac{dE}{S(E)}=\frac1k\int_0^{E_0}E^{-1/2}dE=\frac{2\sqrt{E_0}}k .
\label{eq:R}
\end{equation}
Thus $C=2$. The integrand diverges at $E=0$, but its area is finite. The physics agrees: a drag force proportional to speed makes the speed decay exponentially in time, so the ion needs infinite time but only a finite distance to stop.

\section{One node, by hand}

The one-point Gauss-Legendre rule multiplies the interval length by the integrand at the midpoint. In the variable $E$ it gives
\begin{equation}
R_1=E_0\,\frac1{k\sqrt{E_0/2}}=\sqrt2\,\frac{\sqrt{E_0}}k ,
\qquad 1-\frac{R_1}{R}=1-\frac1{\sqrt2}=29.3\,\% .
\end{equation}
Now put $u=\sqrt E$, so that $E=u^2$ and $dE=2u\,du$:
\begin{equation}
R=\int_0^{\sqrt{E_0}}\frac{2u}{S(u^2)}\,du
=\int_0^{\sqrt{E_0}}\frac{2u}{ku}\,du
=\int_0^{\sqrt{E_0}}\frac2k\,du .
\label{eq:u}
\end{equation}
The factor $2u$ cancels the divergence. The integrand is constant, and one node gives $\sqrt{E_0}\cdot2/k$, the exact result.

Take 10 keV protons in Ga$_2$O$_3$, with $k=0.8905\ \mathrm{eV^{1/2}/nm}$ (obtained below). Since $\sqrt{10^4\ \mathrm{eV}}=100\ \mathrm{eV^{1/2}}$, $R=2\times100/0.8905=224.6$ nm. One node in $E$ gives 158.8 nm; one node in $u$ gives 224.6 nm. More nodes in $E$ help slowly: the result is short by 9.68\,\% at $n=4$, 2.64\,\% at $n=16$ and 0.675\,\% at $n=64$.

\section{Why the error in $E$ falls as $1/n$}

\subsection{The error for a simple pole}

On $[-1,1]$ the nodes are the zeros of the Legendre polynomial $P_n$, and the weights integrate every polynomial of degree below $n$ exactly. Consider $f(x)=1/(z-x)$ with $z$ outside the interval, and define
\begin{equation}
p(x)=\frac{1-P_n(x)/P_n(z)}{z-x}.
\end{equation}
The numerator vanishes at $x=z$, so the division leaves a polynomial of degree $n-1$. At the nodes $P_n=0$, hence $p=f$ there. The rule applied to $f$ thus returns $\int p\,dx$, and the error, true value minus quadrature, is
\begin{equation}
\int_{-1}^{1}(f-p)\,dx=\frac1{P_n(z)}\int_{-1}^1\frac{P_n(x)}{z-x}\,dx
\equiv\frac{2Q_n(z)}{P_n(z)} .
\label{eq:pole}
\end{equation}

\subsection{The inverse square root as a sum of poles}

The substitution $t=xy^2$ proves
\begin{equation}
\frac1\pi\int_0^\infty\frac{dt}{\sqrt t\,(x+t)}
=\frac1{\pi\sqrt x}\int_0^\infty\frac{2\,dy}{1+y^2}=\frac1{\sqrt x}.
\label{eq:super}
\end{equation}
Set $E=E_0x$, so that $R=(\sqrt{E_0}/k)\int_0^1x^{-1/2}dx$. To use \eqref{eq:pole}, write $x=(1-y)/2$ with $y$ in $[-1,1]$. Then $x+t=(1+2t-y)/2$, and the factor $1/2$ from $dx$ cancels the one in the denominator: each pole has $z=1+2t$ and error $2Q_n(z)/P_n(z)$. With $t=q^2$, $dt/\sqrt t=2\,dq$, and
\begin{equation}
R-R_n=\frac{\sqrt{E_0}}k\,\delta_n,\qquad
\delta_n=\frac4\pi\int_0^\infty\frac{Q_n(1+2q^2)}{P_n(1+2q^2)}\,dq .
\label{eq:delta}
\end{equation}

\subsection{Two integral forms}

Let $r=\sqrt{z^2-1}$ with $z>1$. The Rodrigues formula is $P_n=(2^nn!)^{-1}d^n(x^2-1)^n/dx^n$. Cauchy's formula for the $n$th derivative, on the circle $w=z+re^{i\phi}$, gives
\begin{equation}
P_n(z)=\frac1{2\pi i}\oint\frac{(w^2-1)^n}{2^n(w-z)^{n+1}}dw
=\frac1\pi\int_0^\pi(z+r\cos\phi)^n d\phi ,
\label{eq:P}
\end{equation}
because $w^2-1=2re^{i\phi}(z+r\cos\phi)$ and $dw/(w-z)=i\,d\phi$.

For $Q_n$, insert the Rodrigues formula in \eqref{eq:pole} and integrate by parts $n$ times. The boundary terms vanish, the signs combine to turn $(x^2-1)^n$ into $(1-x^2)^n$, and the $n$th derivative of $1/(z-x)$ supplies $n!/(z-x)^{n+1}$:
\begin{equation}
Q_n(z)=\frac12\int_{-1}^1\frac{(1-x^2)^n}{2^n(z-x)^{n+1}}dx
=\int_0^{v_0}(z-r\cosh v)^n dv .
\label{eq:Q}
\end{equation}
The last form uses $z-x=re^v$, for which $1-x^2=2re^v(z-r\cosh v)$. The ends $x=\pm1$ lie at $v=\mp v_0$ with $\cosh v_0=z/r$, and the integrand is even in $v$. Both integrals are positive, so $\delta_n>0$: quadrature in $E$ makes the path too short for every $n$.

\subsection{The limit of many nodes}

Let $N=n+\tfrac12$ and $q=s/(2N)$, with $s$ fixed and $n$ large. Then $z\to1$ and $r\simeq2q=s/N$, so the powers become exponentials:
\begin{align}
P_n&\to\frac1\pi\int_0^\pi e^{s\cos\phi}d\phi=I_0(s),\\
Q_n&\to\int_0^\infty e^{-s\cosh v}dv=K_0(s),
\end{align}
where $I_0$ and $K_0$ are modified Bessel functions. With $dq=ds/(2N)$,
\begin{equation}
\delta_n\simeq\frac{A}{n+\frac12},\qquad
A=\frac2\pi\int_0^\infty\frac{K_0(s)}{I_0(s)}ds=0.8707 .
\label{eq:law}
\end{equation}
At this order $n$ and $n+\tfrac12$ are interchangeable; the half is kept because it fits the computed errors well. Since $C=2$, the relative error is $A/(2N)$. For $n=64$ this is $0.8707/129=0.675\,\%$, as computed directly. An error below 1\,\% requires $N>43.5$, hence 44 nodes.

The integral in \eqref{eq:law} comes mostly (87\,\%) from $s<1$, that is, from $t=q^2\lesssim1/N^2$. Energies of order $E_0/N^2$ are poorly resolved, and the path travelled below such an energy is a fraction of order $1/N$ of the total.

Stopping the integration at a cutoff $E_c>0$ removes the divergence but leaves it close by. The exact path is then $2(\sqrt{E_0}-\sqrt{E_c})/k$. The next section shows that the convergence in $E$ becomes geometric, but slow if $E_c\ll E_0$.

\section{When the substitution gives rapid convergence}

\subsection{The geometric law}

Keep $z>1$ fixed and let $n$ grow. The integrals \eqref{eq:P} and \eqref{eq:Q} are then dominated by small $\phi$ and $v$, where
\begin{equation}
(z\pm r\cos\phi)^n\simeq(z\pm r)^n
\exp\!\left[\mp\frac{nr\phi^2}{2(z\pm r)}\right]
\end{equation}
for the upper sign; the lower sign applies to $Q_n$ with $\phi=iv$, so that $\phi^2=-v^2$ and the exponent is again negative. The half-Gaussian integrals give
\begin{equation}
\frac{Q_n}{P_n}\simeq
\frac{(z-r)^n\sqrt{z-r}}{\pi^{-1}(z+r)^n\sqrt{z+r}}
=\pi\,\zeta^{-2n-1},\qquad \zeta=z+r,
\label{eq:geo}
\end{equation}
since $(z-r)(z+r)=1$. Analytic continuation extends this to complex $z$ off $[-1,1]$, with the sign of the root chosen so that $|\zeta|>1$. Each further node divides the error from a pole by about $|\zeta|^2$.

For the cutoff $E_c$, the nearest singularity is $E=0$. Mapping $[E_c,E_0]$ to $[-1,1]$ gives
\begin{equation}
|\zeta|=\frac{\sqrt{E_0}+\sqrt{E_c}}{\sqrt{E_0}-\sqrt{E_c}} .
\end{equation}
With $E_c=5$ eV, $\sqrt{E_c/E_0}=0.0224$ and $|\zeta|^2\simeq1.09$: for large $n$ a node gains only about 9\,\%. The singularity is a branch point rather than a single pole, and this rate is approached from above: the gain is 16\,\% at $n=10$ and 10\,\% at $n=100$.

\subsection{A law that is not solved by one node}

Let the slope of $S$ against $\sqrt E$ change smoothly:
\begin{equation}
S(E)=k\sqrt E\left[1+\frac{cE}{E+E_1}\right].
\end{equation}
Put the bracket over a common denominator and define $b^2=E_1/(1+c)$. Because $E_1=b^2+cb^2$,
\begin{equation}
\frac{2u}{S(u^2)}=\frac2{k(1+c)}\,\frac{u^2+E_1}{u^2+b^2}
=\frac2{k(1+c)}\left[1+\frac{cb^2}{u^2+b^2}\right].
\end{equation}
Integration from 0 to $u_0=\sqrt{E_0}$ gives
\begin{equation}
R=\frac2{k(1+c)}\left[u_0+cb\arctan\frac{u_0}b\right].
\end{equation}
The integrand in $u$ is smooth on the interval, with poles at $\pm ib$. Use $b/(u^2+b^2)=\operatorname{Im}[1/(u-ib)]$ and $u=u_0(1+x)/2$. The pole moves to $z=-1+2ib/u_0$, and $du/(u-ib)=dx/(x-z)$ has the opposite sign to \eqref{eq:pole}. Hence
\begin{equation}
R-R_n\simeq-\frac{4\pi cb}{k(1+c)}\operatorname{Im}\zeta^{-2n-1}.
\label{eq:pred}
\end{equation}

Choose the round test values $c=0.5$ and $E_1=2$ keV, which are not properties of Ga$_2$O$_3$, and keep $k$ and $E_0$ unchanged. Then $b=36.5\ \mathrm{eV^{1/2}}$, $R=183.107$ nm and $|\zeta|^2=6.01$. The errors $R-R_n$ in nm are
\begin{center}
\begin{tabular}{rrrr}
$n$ & in $E$ & in $u$ & from \eqref{eq:pred}\\
2 & 40.7 & $-1.28$ & $-1.44$\\
4 & 22.2 & $3.88\times10^{-2}$ & $4.15\times10^{-2}$\\
8 & 11.6 & $3.28\times10^{-5}$ & $3.39\times10^{-5}$
\end{tabular}
\end{center}
The sign changes because $\zeta$ is complex. For the same reason $|\zeta|^2$ is the gain of the envelope only: up to $n=11$ the ratio of successive errors varies in size between 4 and 10. In $E$ the old law survives with the old constant: $A\sqrt{E_0}/(kN)=11.5$ nm at $n=8$. Near $E=0$ the changed slope adds to $1/S$ a term proportional to $\sqrt E$. Multiplying \eqref{eq:super} by $x$ and writing $x/(x+t)=1-t/(x+t)$ puts an extra factor $-q^2$ under the integral \eqref{eq:delta}, so this term has an error of order $N^{-3}$.

\section{The general method}

For a stopping law that starts as $k\sqrt E$, take the standard nodes $x_j$ and weights $w_j$ on $[-1,1]$ and compute
\begin{equation}
u_j=\frac{\sqrt{E_0}}2(1+x_j),\qquad
R_n=\frac{\sqrt{E_0}}2\sum_{j=1}^n w_j\,\frac{2u_j}{S(u_j^2)} .
\end{equation}
Repeat with larger $n$ and compare. No node lies at $u=0$, so the ratio $0/0$ is never evaluated. Convergence is geometric if $2u/S(u^2)$ is analytic on the whole closed interval; after the interval is mapped to $[-1,1]$, the singularity with the smallest $|\zeta|$ sets the rate.

A finite integrand is not sufficient. If it contains $u^\alpha$ with $0<\alpha<1$, the same superposition of poles has weight $t^{\alpha-1}$ and an extra factor $t$. Since $t\sim N^{-2}$, the error falls only as $N^{-2-2\alpha}$. Nuclear stopping, the energy given to recoiling atoms, provides such a case. The Ziegler-Biersack-Littmark formula makes it proportional to
\begin{equation}
\frac{\ln(1+1.1383\,\epsilon)}
{2(\epsilon+0.01321\,\epsilon^{0.21226}+0.19593\,\epsilon^{1/2})},
\end{equation}
with $\epsilon\propto E$. As $E\to0$ this behaves as $E^{0.788}$. Relative to $\sqrt E$ it is $E^{0.288}=u^{0.575}$, a cusp. The cusp comes from the term $0.01321\,\epsilon^{0.21226}$, which for protons outweighs the $\epsilon^{1/2}$ term only below about 0.3 eV on Ga and 0.06 eV on O, far below the energies where separate binary collisions are a sound picture. The quadrature nevertheless feels it. With nuclear stopping added for both target elements, the relative errors in $u$ are $7.3\times10^{-4}$, $2.3\times10^{-4}$, $5.1\times10^{-5}$ and $8.2\times10^{-6}$ for $n=8,16,32,64$. The last doubling gains a factor 6.2, still below the limiting $2^{3.15}\simeq8.9$, which is reached near $n=256$. Dropping the $\epsilon^{0.21226}$ term from the formula restores rapid convergence, with a relative error of $8\times10^{-10}$ at $n=16$. The substitution remains useful even with the cusp: at $n=16$ the relative error in $E$ is $1.6\times10^{-2}$.

\section{Protons in gallium oxide}

The value of $k$ comes from the Lindhard-Scharff model with additive atomic contributions,
\begin{equation}
S=\sum_iN_i\,\frac{8\pi e^2a_0\,Z_1^{7/6}Z_i}{(Z_1^{2/3}+Z_i^{2/3})^{3/2}}\,\frac v{v_0},
\end{equation}
where $e^2$ is in Gaussian form, $a_0$ and $v_0$ are the Bohr radius and velocity, $Z_1=1$, and $N_i$ are atomic densities. A rough density of 5.9 g/cm$^3$ gives 18.96 formula units per nm$^3$, each with two Ga and three O atoms. At 10 keV, $v=0.633\,v_0$ and $S=89.05$ eV/nm; division by $\sqrt{E_0}=100\ \mathrm{eV^{1/2}}$ gives $k$. The model is meant for $v$ below $Z_1^{2/3}v_0$ and rests on Thomas-Fermi atoms, so for a proton at $0.63\,v_0$ it is only a rough estimate; the four digits serve the numerical tests. A linear-response free-electron gas with 24 valence electrons per formula unit gives about 63 eV/nm instead. An error in $k$ passes directly into $R\propto1/k$; changing $k$ by $\pm25\,\%$ moves the mean depth found below to 73 or 96 nm and the ratio of path to depth to 2.2 or 2.7.

Nuclear stopping is only 1.8 eV/nm at 10 keV, but at 0.1 keV it is 0.45 of the electronic part. It shortens the path from 225 to 198 nm. Bending of the electronic law towards its maximum, estimated by Varelas-Biersack interpolation with a mean excitation energy of $10Z_i$ eV, changes the original path by only 0.2\,\%. This interpolation reduces to the Lindhard-Scharff law at low speed by construction, so it does not test that law.

Path length is also not depth. In a small-angle collision the atom of mass $M_i$ takes the transverse momentum $p_\perp$ and the energy $T=p_\perp^2/(2M_i)$. With $p^2=2M_1E$,
\begin{equation}
1-\cos\theta\simeq\frac{p_\perp^2}{2p^2}=\frac{M_iT}{2M_1E},\qquad
\frac1\lambda=\sum_i\frac{M_iS_{\mathrm n,i}}{2M_1E},
\end{equation}
where $S_{\mathrm n,i}$ is the nuclear stopping by element $i$, the mean of $T$ per unit path. Random azimuths make the mean direction cosine decay as $d\langle\cos\theta\rangle/ds=-\langle\cos\theta\rangle/\lambda$. Its integral along the path gives a mean depth of 83 nm, 0.42 of the path with nuclear stopping. A random walk with the same $\lambda$ gives 82.5 nm, which tests the averaging but not the scattering model.

Of the effects estimated here, the bending of the track matters most: the path of 198 nm is about 2.4 times the model's own mean depth. Using 225 nm as the depth, which also leaves out nuclear stopping, would overstate that mean depth by a factor of about 2.7. The depth estimate assumes a structureless target without a surface through which protons escape. Channelling along crystal rows is left out and can carry ions deeper.

The lowest energies are uncertain too. A free electron moving head-on at the Fermi speed $v_F$ gains at most $2m_ev(v+v_F)$ from a heavy ion. Equating this to a rough band gap of 4.8 eV, with $v_F$ from 24 valence electrons per formula unit, gives a proton energy of about 0.11 keV. In the purely electronic model, $\sqrt{0.111/10}=10.5\,\%$ of the path lies below it. Switching off electronic stopping there, while keeping nuclear stopping, lengthens the path from 198 to 223 nm. About 7 nm of the 223 nm lies below 5 eV and rests on extrapolating the nuclear fit to zero energy; ending both tracks at 5 eV gives 195 and 216 nm. The threshold also depends on the electron count: 18 electrons (without O $2s$) give 0.13 keV and 227 nm, and 44 (with Ga $3d$) give 0.08 keV and 217 nm. The closeness of 223 nm to the original 225 nm is a cancellation of two effects, not a confirmation of the simple law. Below 5 eV, where separate binary collisions are a poor picture, the electronic model still places 2.2\,\% of its path. Quadrature errors far below these physical uncertainties serve to check the calculation, not to sharpen the prediction. The numerical output lists most of the values behind these estimates.

\section*{Calculated quantities}
\begin{verbatim}
Proton energy E0 = 10.0 keV
Proton speed = 0.633 Bohr velocities
Density (rough) = 5.9 g/cm^3
Formula units = 18.96 per nm^3
k = 0.8905 eV^0.5/nm
Electronic stopping at E0 = 89.05 eV/nm
Path length, closed form = 224.604 nm
Path length, equation of motion = 224.604 nm
Path length, one node in u = 224.604 nm
n=1, nodes in E: 158.819 nm, short by 29.289 %
n=4, nodes in E: 202.856 nm, short by 9.683 %
n=16, nodes in E: 218.678 nm, short by 2.639 %
n=64, nodes in E: 223.088 nm, short by 0.675 %
Error constant A = 0.87069
Predicted shortfall at n=64 = 0.675 %
Nodes in E for 1 % error = 44
Slope-change law: c = 0.5, E1 = 2.0 keV
Slope-change law: b = 36.515 eV^0.5
Slope-change path, closed form = 183.107219 nm
|zeta| = 2.4516, gain per node = 6.010
n=2, slope-change error (nm): in E 40.725, in u -1.28e+00, predicted in u -1.44e+00
n=4, slope-change error (nm): in E 22.187, in u 3.88e-02, predicted in u 4.15e-02
n=8, slope-change error (nm): in E 11.559, in u 3.28e-05, predicted in u 3.39e-05
n=10, slope-change error (nm): in E 9.341, in u -9.40e-07, predicted in u -9.66e-07
Nuclear stopping at E0 = 1.764 eV/nm
Nuclear/electronic at 0.1 keV = 0.450
Path with nuclear stopping = 198.17 nm
Change by nuclear stopping = -11.77 %
Total stopping, n=16 in E: relative error 1.63e-02
Total stopping, n=8 in u: relative error 7.31e-04
Total stopping, n=16 in u: relative error 2.25e-04
Total stopping, n=32 in u: relative error 5.09e-05
Total stopping, n=64 in u: relative error 8.17e-06
Transport length at E0 = 254.3 nm
Mean depth with deflection = 83.0 nm
Mean depth, random walk = 82.5 nm
Mean depth / path = 0.419
Change by bend of electronic stopping = 0.18 %
Band gap (rough) = 4.8 eV
Threshold energy estimate = 0.111 keV
Share of path below threshold = 10.5 %
Path, no electronic stopping below it = 223.0 nm
Share of path below 5 eV = 2.24 %
\end{verbatim}
